**Truncated Fourier-space adder: carries set the error**

The program simulates, gate by gate, the addition $s=a+b \bmod 2^n$ with controlled phases $2\pi/2^d$ kept only for $d\le m$. It asserts that the amplitude of the correct sum is $(e^{-i\theta}\cos\theta)^C$, where $\theta=\pi/2^m$ and $C$ is the number of carries into bit positions $1,\dots,n-m$. This is done for all 4096 input pairs on 6 qubits and every cutoff $m$. Further assertions cover the gate count, the averages over random inputs, the correctness of the lowest $m$ bits, the operator-norm bound and the fidelity of one superposed input on 16 qubits. For a 16-qubit adder with an assumed error of $10^{-3}$ per controlled phase as the only noise, and with every fault counted as a failure, the output shows the best estimated success, 0.80, at $m=6$ with 211 controlled phases, against 0.69 for the full 376. If the gate error is proportional to the angle, the best cutoff moves to $m=11$, where the success equals that of the full circuit to all printed digits. For a loss of at most $10^{-3}$ at $n=1024$, definite inputs need 34,618 controlled phases instead of 1,572,352.

## Verification by program

```python
"""Quantum addition by phase rotations in Fourier space, with small rotations dropped.

Result under test: on n qubits, keeping only controlled phases 2 pi/2^d with d <= m
in the transform, the adder and the inverse transform, the amplitude of the correct
sum s = a + b mod 2^n is (exp(-i theta) cos(theta))^C, where theta = pi/2^m and C is
the number of carries into bit positions 1..n-m of the sum.
The circuits are simulated gate by gate on state vectors; bit i has weight 2^i.
"""
import numpy as np


def transform_gates(n, m):
    gates = []
    for target in range(n - 1, -1, -1):
        gates.append(("H", target, -1, 0.0))
        for d in range(2, min(m, target + 1) + 1):
            gates.append(("B", target, target + 1 - d, 2 * np.pi / 2**d))
    return gates


def adder_circuit(n, m_transform, m_add):
    forward = transform_gates(n, m_transform)
    middle = [("A", q, q + 1 - d, 2 * np.pi / 2**d)
              for q in range(n) for d in range(1, min(m_add, q + 1) + 1)]
    backward = [(k, t, c, -angle) for k, t, c, angle in reversed(forward)]
    return forward + middle + backward


def simulate(gates, state, a=None, scale=1.0):
    """Columns of state are separate runs; a holds the control integer of each run."""
    rows = np.arange(len(state))
    for kind, target, control, angle in gates:
        if kind == "H":
            v = state.reshape(-1, 2, 2**target * state.shape[1])
            state = np.stack((v[:, 0] + v[:, 1], v[:, 0] - v[:, 1]), axis=1)
            state = state.reshape(len(rows), -1) / np.sqrt(2)
        elif kind == "B":
            chosen = ((rows >> target) & (rows >> control) & 1) == 1
            state[chosen] *= np.exp(1j * angle * scale)
        else:
            chosen = ((rows >> target) & 1) == 1
            state[chosen] *= np.exp(1j * angle * scale * ((a >> control) & 1))
    return state


def basis_columns(n, b):
    state = np.zeros((2**n, len(b)), complex)
    state[b, np.arange(len(b))] = 1
    return state


def carry_bits(a, b, n, m):
    return np.array([((a % 2**l) + (b % 2**l)) >> l for l in range(1, n - m + 1)])


def carry_count(a, b, n, m):
    return sum((((a % 2**l) + (b % 2**l)) >> l for l in range(1, n - m + 1)), 0 * a)


def carry_average(z, n, m):
    """Mean of z^C over uniformly random a, b from the two-state carry chain."""
    step = np.diag([1, z]) @ np.array([[0.75, 0.25], [0.25, 0.75]])
    return (np.linalg.matrix_power(step, n - m) @ np.array([1, 0])).sum()


def amplitude_factor(m):
    theta = np.pi / 2**m
    return np.exp(-1j * theta) * np.cos(theta)


def mean_success(n, m):
    return carry_average(np.cos(np.pi / 2**m)**2, n, m)


def phase_count(n, m):
    return 3 * m * (2 * n - m + 1) // 2 - 2 * n


def adder_only_success(a, n, m):
    p = np.ones(len(a))
    for j in range(m + 1, n + 1):
        p *= np.cos(np.pi * (a % 2**(j - m)) / 2**j)**2
    return p


# The complete gate list reproduces the discrete Fourier transform, bit reversed.
n = 6
N = 2**n
reverse = np.array([int(format(k, "06b")[::-1], 2) for k in range(N)])
dft = np.fft.ifft(np.eye(N), axis=0) * np.sqrt(N)
assert np.allclose(simulate(transform_gates(n, n), np.eye(N, dtype=complex)), dft[reverse])

# All 4096 additions on 6 qubits, for every cutoff.
a_all, b_all = np.repeat(np.arange(N), N), np.tile(np.arange(N), N)
s_all = (a_all + b_all) % N
columns = np.arange(N * N)
ideal = basis_columns(n, s_all)
for m in range(1, n + 1):
    out = simulate(adder_circuit(n, m, m), basis_columns(n, b_all), a_all)
    amp = out[s_all, columns]
    C = carry_count(a_all, b_all, n, m)
    z = amplitude_factor(m)
    assert np.allclose(amp, z**C, atol=1e-11)
    K = n - m
    assert np.isclose(C.mean(), K / 2 - (1 - 2.0**-K) / 2)
    assert np.isclose((abs(amp)**2).mean(), mean_success(n, m))
    assert np.isclose(abs(amp.mean())**2, abs(carry_average(z, n, m))**2)
    assert (abs(amp)**2).min() >= 1 - K * np.pi**2 / 4**m - 1e-12
    wrong_low_bits = (np.arange(N)[:, None] - s_all[None, :]) % 2**m != 0
    assert (abs(out)**2)[wrong_low_bits].max(initial=0) < 1e-20
    blocks = (out - ideal).reshape(N, N, N).transpose(1, 0, 2)
    norm = np.linalg.norm(blocks, 2, axis=(1, 2)).max()
    assert abs(1 - z**K) - 1e-10 <= norm <= 6 * np.pi * K / 2**m + 1e-10
    out = simulate(adder_circuit(n, n, m), basis_columns(n, b_all), a_all)
    assert np.allclose(abs(out[s_all, columns])**2, adder_only_success(a_all, n, m))

# Gate counts of circuits from the same builder, at four register sizes.
for size in (5, 6, 16, 33):
    for m in range(1, size + 1):
        built = sum(g[0] != "H" for g in adder_circuit(size, m, m))
        assert built == phase_count(size, m)
    assert phase_count(size, size) == size * (3 * size - 1) // 2

# Large-register limit of the process infidelity.
long_n, long_m = 2020, 20
process_loss = 1 - abs(carry_average(amplitude_factor(long_m), long_n, long_m))**2
ratio = process_loss / ((long_n - long_m) * (np.pi / 2**long_m)**2)
assert abs(ratio / 1.25 - 1) < 2e-3  # end corrections are of order 1/(n-m)

# Small worked addition.
n, m = 8, 3
a, b = np.array([77]), np.array([89])
s = int((a + b)[0] % 2**n)
prob = abs(simulate(adder_circuit(n, m, m), basis_columns(n, b), a)[:, 0])**2
C = int(carry_count(a, b, n, m)[0])
formula = np.cos(np.pi / 2**m)**(2 * C)
assert np.isclose(prob[s], formula)
print(f"SMALL CASE: n={n} qubits, m={m}, a={a[0]}, b={b[0]}, sum={s}")
print("binary a, b, sum:", *(format(int(x), "08b") for x in (a[0], b[0], s)))
print("carries into bits 1..5:", carry_bits(a, b, n, m)[:, 0], " C =", C)
print(f"residual phase per carry = {-2*np.pi/2**m:.4f} rad")
print(f"P(correct): formula {formula:.6f}, simulated {prob[s]:.6f}")
for k in [k for k in np.argsort(-prob) if k != s][:4]:
    print(f"  wrong output {k}: offset {k-s:+d}, probability {prob[k]:.4f}")
print(f"controlled phases: {phase_count(n, m)} kept of {phase_count(n, n)}")

# Sixteen-bit adder with assumed trapped-ion values; p2 is optimistic for a long ion chain.
n = 16
p2, p1, p_read, gate_time, T2 = 1e-3, 1e-4, 3e-3, 200e-6, 10.0
print(f"DEVICE CASE: n={n}; assumed rough values: two-qubit error {p2:g},")
print(f"  Hadamard error {p1:g}, readout error {p_read:g},")
print(f"  gate time {gate_time*1e6:.0f} us, T2 {T2:g} s")
total, total_angle = {}, {}
print("m | phases | worst basis-input loss | mean loss | process loss | no-fault prob | total")
for m in range(1, n + 1):
    angles = np.array([abs(g[3]) for g in adder_circuit(n, m, m) if g[0] != "H"])
    no_fault = (1 - p2)**len(angles)
    total[m] = mean_success(n, m) * no_fault
    total_angle[m] = mean_success(n, m) * np.prod(1 - p2 * angles / np.pi)
    if m in (3, 4, 5, 6, 7, 8, 10, 16):
        worst = 1 - np.cos(np.pi / 2**m)**(2 * (n - m))
        process = 1 - abs(carry_average(amplitude_factor(m), n, m))**2
        print(f"{m:2d} | {len(angles)} | {worst:.3e} | {1-mean_success(n, m):.3e}"
              f" | {process:.3e} | {no_fault:.4f} | {total[m]:.4f}")
best = max(total, key=total.get)
best_angle = max(total_angle, key=total_angle.get)
assert best < n and total[best] > total[n]
print(f"best m with equal error per gate: {best}, total success {total[best]:.4f}")
print(f"best m if error is proportional to angle: {best_angle}")
print(f"  success then: m={best}: {total_angle[best]:.5f},"
      f" m={best_angle}: {total_angle[best_angle]:.5f}, m={n}: {total_angle[n]:.5f}")

# Worst basis input and a coherent input, simulated on all 16 qubits.
m = best
z = amplitude_factor(m)
state = np.zeros((2**n, 2), complex)
state[1, 0] = 1
state[[0, 1], 1] = np.sqrt(0.5)
circuit = adder_circuit(n, m, m)
out = simulate(circuit, state, np.array([2**n - 1] * 2))
worst_sim = abs(out[0, 0])**2
coherent_sim = abs((out[2**n - 1, 1] + out[0, 1]) * np.sqrt(0.5))**2
coherent = abs(1 + z**(n - m))**2 / 4
assert np.isclose(worst_sim, np.cos(np.pi / 2**m)**(2 * (n - m)))
assert np.isclose(coherent_sim, coherent)
print(f"m={m}, a=65535, b=1: simulated P(correct) = {worst_sim:.6f}")
print(f"m={m}, a=65535, b=(|0>+|1>)/sqrt2: fidelity {coherent_sim:.6f},"
      f" formula {coherent:.6f}")
only = adder_only_success(np.arange(2**n), n, m).mean()
print(f"mean loss, m={m}: adder only truncated {1-only:.3e},"
      f" all stages {1-mean_success(n, m):.3e}")

# Sizes of effects left out of the device estimate.
rng = np.random.default_rng(7)
a, b = rng.integers(0, 2**n, 8), rng.integers(0, 2**n, 8)
s = (a + b) % 2**n
plain = abs(simulate(circuit, basis_columns(n, b), a)[s, np.arange(8)])**2
over = abs(simulate(circuit, basis_columns(n, b), a, 1.01)[s, np.arange(8)])**2
assert np.allclose(plain, np.cos(np.pi / 2**m)**(2 * carry_count(a, b, n, m)))
duration = phase_count(n, m) * gate_time
dephasing = n * (1 - np.exp(-duration / T2)) / 2
print(f"NEGLECTED EFFECTS at m={m}: serial run time {duration*1e3:.1f} ms")
print(f"  idle dephasing of {n} Fourier qubits: at most {dephasing:.4f}")
print(f"  {2*n} Hadamards: {1-(1-p1)**(2*n):.4f};"
      f" readout of {n} qubits: {1-(1-p_read)**n:.4f}")
print(f"  1% over-rotation, 8 random sums (average gain over all inputs is smaller): mean P {plain.mean():.5f} -> {over.mean():.5f}")

# Growth of the cutoff with register size: smallest for basis inputs, sufficient for superpositions.
eps = 1e-3
print(f"SCALING: loss at most {eps:g}; m for basis inputs, m sufficient for any superposition")
for size in (16, 64, 256, 1024):
    m_basis = next(k for k in range(1, size + 1)
                   if 1 - np.cos(np.pi / 2**k)**(2 * (size - k)) <= eps)
    m_any = next(k for k in range(1, size + 1)
                 if (6 * np.pi * (size - k) / 2**k)**2 <= eps)
    assert m_basis <= np.ceil(0.5 * np.log2(np.pi**2 * size / eps))
    assert m_any <= np.ceil(np.log2(6 * np.pi * size / np.sqrt(eps)))
    print(f"  n={size}: m={m_basis} ({phase_count(size, m_basis)} phases),"
          f" m={m_any} ({phase_count(size, m_any)}), full {phase_count(size, size)}")
print(f"process loss/((n-m) theta^2) at n={long_n}, m={long_m}: {ratio:.4f}")
print("all good")
```

Running it gives:

```
SMALL CASE: n=8 qubits, m=3, a=77, b=89, sum=166
binary a, b, sum: 01001101 01011001 10100110
carries into bits 1..5: [1 0 0 1 1]  C = 3
residual phase per carry = -0.7854 rad
P(correct): formula 0.621859, simulated 0.621859
  wrong output 102: offset -64, probability 0.1067
  wrong output 38: offset -128, probability 0.1067
  wrong output 158: offset -8, probability 0.0625
  wrong output 174: offset +8, probability 0.0455
controlled phases: 47 kept of 92
DEVICE CASE: n=16; assumed rough values: two-qubit error 0.001,
  Hadamard error 0.0001, readout error 0.003,
  gate time 200 us, T2 10 s
m | phases | worst basis-input loss | mean loss | process loss | no-fault prob | total
 3 | 103 | 8.724e-01 | 5.707e-01 | 8.950e-01 | 0.9021 | 0.3873
 4 | 142 | 3.723e-01 | 1.875e-01 | 4.011e-01 | 0.8676 | 0.7049
 5 | 178 | 1.007e-01 | 4.681e-02 | 1.093e-01 | 0.8369 | 0.7977
 6 | 211 | 2.382e-02 | 1.077e-02 | 2.558e-02 | 0.8097 | 0.8010
 7 | 241 | 5.407e-03 | 2.407e-03 | 5.709e-03 | 0.7857 | 0.7839
 8 | 268 | 1.204e-03 | 5.272e-04 | 1.243e-03 | 0.7648 | 0.7644
10 | 313 | 5.647e-05 | 2.360e-05 | 5.441e-05 | 0.7311 | 0.7311
16 | 376 | 0.000e+00 | 0.000e+00 | 0.000e+00 | 0.6865 | 0.6865
best m with equal error per gate: 6, total success 0.8010
best m if error is proportional to angle: 11
  success then: m=6: 0.93426, m=11: 0.94364, m=16: 0.94364
m=6, a=65535, b=1: simulated P(correct) = 0.976183
m=6, a=65535, b=(|0>+|1>)/sqrt2: fidelity 0.929723, formula 0.929723
mean loss, m=6: adder only truncated 6.934e-03, all stages 1.077e-02
NEGLECTED EFFECTS at m=6: serial run time 42.2 ms
  idle dephasing of 16 Fourier qubits: at most 0.0337
  32 Hadamards: 0.0032; readout of 16 qubits: 0.0469
  1% over-rotation, 8 random sums (average gain over all inputs is smaller): mean P 0.98805 -> 0.99204
SCALING: loss at most 0.001; m for basis inputs, m sufficient for any superposition
  n=16: m=9 (292 phases), m=12 (346), full 376
  n=64: m=10 (1657 phases), m=15 (2437), full 6112
  n=256: m=11 (7771 phases), m=18 (12853), full 98176
  n=1024: m=12 (34618 phases), m=20 (58822), full 1572352
process loss/((n-m) theta^2) at n=2020, m=20: 1.2491
all good
```
